# Why Carrier Recombination Can Drive Defect Migration Without Appreciable Lattice Heating: verification in Python

```python
"""Recombination-enhanced defect hopping.

Result under test: a local mode that receives an energy E_R per electron
capture crosses a barrier E_m at the rate  k = k_thermal + R * P,  where
  R  recombination cycles per second,
  P  hop chance per cycle, proportional to exp(-(E_m - E_R)/kT),
while the mean mode energy and the lattice temperature hardly change.
Mode: levels n with quantum w; E_m = top*w, E_R = gain*w. Phonon loss rate of
one quantum: damping. Exit rate at the barrier level: attempt = w/(2 pi hbar).
Energies in eV, times in s, temperatures in K. All material values are rough.
Assumed: capture is equally fast from every level, and hole capture gives the
mode no energy. Either assumption can change the driven rate strongly.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import brentq

HBAR = sc.hbar / sc.e
KB = sc.k / sc.e

quantum, top, gain = 0.05, 30, 20
temperature, damping = 400.0, 1.0e12
attempt = quantum / (2 * np.pi * HBAR)
barrier, deposit = top * quantum, gain * quantum
carriers = 1.0e16                       # cm^-3, electrons and holes alike
coef_e, coef_h = 1.0e-8, 1.0e-9         # capture coefficients, cm^3/s
cap_e, cap_h = coef_e * carriers, coef_h * carriers
cycles = cap_e * cap_h / (cap_e + cap_h)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def step_rates(energy, temp, loss):
    """Upward and downward one-quantum rates between neighbouring levels."""
    n = np.arange(1, len(energy))
    nb = 1 / np.expm1(np.diff(energy) / (KB * temp))
    return loss * n * nb, loss * n * (nb + 1)


def propagate(start, time, leave):
    """Level populations at a given time; the last entry is the escaped part."""
    size = len(leave)
    up, down = step_rates(quantum * np.arange(size), temperature, damping)
    gen = np.zeros((size + 1, size + 1))
    i = np.arange(size - 1)
    gen[i, i + 1], gen[i + 1, i] = up, down
    gen[:size, size] = leave
    gen -= np.diag(gen.sum(axis=1))
    return expm(gen * time)[start]


def cycle_rates(energy, target, temp, ce, ch, loss):
    """Rates among (charge state, level); electron capture moves n to target."""
    size = len(energy)
    up, down = step_rates(energy, temp, loss)
    q = np.zeros((2 * size, 2 * size))
    for shift in (0, size):
        i = np.arange(size - 1) + shift
        q[i, i + 1], q[i + 1, i] = up, down
    n = np.arange(size)
    q[n, size + target] += ce
    q[n + size, n] += ch
    return q


def hop_time(energy, leave, target, temp, ce, ch, loss=damping):
    """Mean time to escape from the ground level, by elimination of states
    without any subtraction, so that tiny rates keep full relative accuracy."""
    q = cycle_rates(energy, target, temp, ce, ch, loss)
    out, time = np.tile(leave, 2).astype(float), np.ones(2 * len(energy))
    for k in range(len(out) - 1, 0, -1):
        share = q[:k, k] / (q[k, :k].sum() + out[k])
        q[:k, :k] += np.outer(share, q[k, :k])
        out[:k] += share * out[k]
        time[:k] += share * time[k]
    return time[0] / out[0]


def formula_times(temp):
    """Closed-form mean escape time from every level 0..top, no captures."""
    x = np.exp(-quantum / (KB * temp))
    j = np.arange(1, top + 1)
    climb = (x ** (-1.0 * j) - 1) / (damping * j)
    last = (x ** (-1.0 * top) - x) / ((1 - x) * attempt)
    return last + np.append(np.cumsum(climb[::-1])[::-1], 0.0)


def thermal_rate(temp):
    return 1 / formula_times(temp)[0]


# ---- phonon loss: diagonalized bath against the ladder ----
kT = KB * temperature
x = np.exp(-quantum / kT)
nbar = x / (1 - x)
bath = np.linspace(0.03, 0.07, 801)
spacing = bath[1] - bath[0]
coupling = np.sqrt(HBAR * damping * spacing / (2 * np.pi))
ham = np.diag(np.append(quantum, bath))
ham[0, 1:] = ham[1:, 0] = coupling
val, vec = np.linalg.eigh(ham)
bath_n = 1 / np.expm1(bath / kT)
left = {}
for lives in (1.0, 2.0, 3.0):
    t = lives / damping
    amp = vec @ (np.exp(-1j * val * t / HBAR) * vec[0])
    weight = abs(amp) ** 2
    from_bath = gain * weight[0] + weight[1:] @ bath_n
    pop = propagate(gain, t, np.zeros(80))[:80]
    from_ladder = pop @ np.arange(80)
    assert close(from_ladder, from_bath, 0.04)   # finite bath width
    left[lives] = (from_ladder, from_bath)

# ---- thermal hopping and prompt hop chances ----
levels = np.arange(top + 1)
energy = quantum * levels
leave = np.where(levels == top, attempt, 0.0)
target = np.minimum(levels + gain, top)
times = formula_times(temperature)
k_thermal = 1 / hop_time(energy, leave, target, temperature, 0.0, cap_h)
assert close(1 / times[0], k_thermal, 1e-8)
k_simple = (1 - x) * np.exp(-barrier / kT) / (
    1 / (damping * top) + 1 / attempt)
assert close(k_simple, k_thermal, 0.03)

branching = attempt / (attempt + damping * top)
prompt_gain = propagate(gain, 30 / damping, leave)[-1]
prompt_top = propagate(top, 30 / damping, leave)[-1]
assert close(1 - times[gain] / times[0], prompt_gain, 1e-3)
assert close(1 - times[top] / times[0], prompt_top, 1e-3)
boltz_rest = np.exp(-(barrier - deposit) / kT)
assert close(top / gain * branching * boltz_rest, prompt_gain, 0.03)
assert close(branching, prompt_top, 0.03)

# time saved from the ground level = thermal climb time up to the deposit
low = np.arange(gain)
low_exit = np.where(low == gain - 1, damping * gain * nbar, 0.0)
climb_time = hop_time(quantum * low, low_exit, low, temperature, 0.0, cap_h)
assert close(times[0] - times[gain], climb_time, 1e-6)

# ---- driven hopping, with thermal energy present before capture ----
start = x ** levels
start /= start.sum()
saved = start @ (times - times[target])
chance = saved / (start @ times)
inverse_sum = sum(1 / level for level in range(gain, top + 1))
chance_simple = (1 - x) * top * branching * inverse_sum * boltz_rest
assert close(chance_simple, chance, 0.06)
k_driven = 1 / hop_time(energy, leave, target, temperature, cap_e, cap_h)
assert close(1 / times[0] + cycles * chance, k_driven, 0.01)
assert close((1 + cycles * saved) * k_thermal, k_driven, 0.01)
speedup = k_driven / k_thermal


def slope(ce):
    """Apparent activation energy from hop rates at two temperatures."""
    t1, t2 = temperature - 10, temperature + 10
    r1, r2 = [1 / hop_time(energy, leave, target, t, ce, cap_h)
              for t in (t1, t2)]
    return KB * np.log(r2 / r1) / (1 / t1 - 1 / t2)


slope_thermal, slope_driven = slope(0.0), slope(cap_e)
assert abs(slope_thermal - slope_driven - deposit) < 0.02

# ---- mean energy against populated tail, stationary and without escape ----
size = 80
wide = np.arange(size)
q = cycle_rates(quantum * wide, np.minimum(wide + gain, size - 1),
                temperature, cap_e, cap_h, damping) / damping
balance = (q - np.diag(q.sum(axis=1))).T
balance[0] = 1.0
rhs = np.zeros(2 * size)
rhs[0] = 1.0
pop = np.linalg.solve(balance, rhs)
pop = pop[:size] + pop[size:]
excess = pop @ wide - nbar
assert close(cycles * gain / damping, excess, 1e-3)
probe = 15
tail_thermal = (1 - x) * x ** probe
assert close(cycles / (damping * probe), pop[probe], 0.05)
mode_temp = quantum / (KB * np.log(1 + 1 / (nbar + excess)))
mean_factor = thermal_rate(mode_temp) / thermal_rate(temperature)
assert mean_factor < 2 < speedup

# ---- lattice heating ----
gap, defects = 3.2, 1.0e14              # eV, cm^-3
layer, die, conduct = 10e-4, 350e-4, 2.5   # cm, cm, W/(cm K)
heat_flux = defects * cycles * gap * sc.e * layer
rise_defects = heat_flux * (layer / 2 + die) / conduct
device_flux = 100.0 * 3.0               # A/cm^2 times V
rise_device = device_flux * die / conduct
device_factor = thermal_rate(temperature + rise_device) / (
    thermal_rate(temperature))
reach = 5.0e12 / damping                # nm, phonon speed 5 nm/ps
atoms = 96.0 * 4 / 3 * np.pi * reach ** 3
rise_local = deposit / (3 * atoms * KB)
hot_needed = brentq(lambda t: np.log(thermal_rate(t) / k_driven),
                    temperature, 2000.0)
assert rise_defects < 0.01 * (hot_needed - temperature)
assert rise_device < 0.1 * (hot_needed - temperature)

# ---- size of neglected effects ----


def pair(en, lv, tg, loss=damping):
    """Thermal and driven hop rates of a changed model."""
    return [1 / hop_time(en, lv, tg, temperature, ce, cap_h, loss)
            for ce in (0.0, cap_e)]


tall = np.arange(70)                    # barrier frequency = mode frequency
through = attempt / (1 + np.exp(2 * np.pi * (top - tall)))
open_th, open_dr = pair(quantum * tall, through, np.minimum(tall + gain, 69))
soft_top = 4 * top // 3                 # spacing halves on the way up
soft = np.arange(soft_top + 1)
soft_en = quantum * (soft - soft ** 2 / (4.0 * soft_top))
assert close(soft_en[-1], barrier, 1e-12)
soft_to = np.searchsorted(soft_en, soft_en + deposit + 1e-9, "right") - 1
soft_th, soft_dr = pair(soft_en, np.where(soft == soft_top, attempt / 2, 0.0),
                        soft_to)
fast_th, fast_dr = pair(energy, leave, target, 3 * damping)
part = {}
for quanta in (16, 10):
    th, dr = pair(energy, leave, np.minimum(levels + quanta, top))
    part[quanta] = dr / th
for ratio in (open_dr / open_th, soft_dr / soft_th, fast_dr / fast_th,
              part[16]):
    assert ratio > 1e3


def show(label, value, unit="", form=".3g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Thermal energy kT", kT, "eV", ".5f")
show("Mode quantum", quantum, "eV")
show("Migration barrier", barrier, "eV")
show("Energy deposited per electron capture", deposit, "eV")
show("Barrier level M", top, "", "d")
show("Deposited quanta p", gain, "", "d")
show("Boltzmann factor x of one quantum", x, "", ".4f")
show("Phonon loss rate", damping, "1/s")
show("Attempt rate at barrier level", attempt, "1/s")
show("Carrier density", carriers, "cm^-3")
show("Electron capture coefficient", coef_e, "cm^3/s")
show("Hole capture coefficient", coef_h, "cm^3/s")
show("Recombination cycles per defect", cycles, "1/s")
show("Quanta left after 1 lifetime, ladder", left[1.0][0], "", ".3f")
show("Quanta left after 1 lifetime, phonon bath", left[1.0][1], "", ".3f")
show("Thermal hop rate", k_thermal, "1/s")
show("Thermal time per hop", 1 / k_thermal / 86400, "days")
show("Branching factor hop/(hop+loss)", branching)
show("Prompt hop chance from barrier level", prompt_top)
show("Prompt hop chance from ground + deposit", prompt_gain)
show("Hop chance per cycle, thermal average", chance)
show("Same, simple formula", chance_simple)
show("Thermal climb time from ground to deposit", climb_time, "s")
show("Waiting time saved per cycle, average", saved, "s")
show("Driven hop rate", k_driven, "1/s")
show("Driven time per hop", 1e3 / k_driven, "ms")
show("Acceleration", speedup)
show("Apparent activation energy, thermal", slope_thermal, "eV", ".3f")
show("Apparent activation energy, driven", slope_driven, "eV", ".3f")
show("Mean excess energy of mode", excess * quantum, "eV")
show("Mode temperature rise from mean energy", mode_temp - temperature, "K")
show("Hop factor that this rise would give", mean_factor, "", ".4f")
show("Population of level 15, driven", pop[probe])
show("Population of level 15, thermal", tail_thermal)
show("Defect density", defects, "cm^-3")
show("Band gap (heat per cycle)", gap, "eV")
show("Drift layer thickness", layer * 1e4, "um")
show("Die thickness", die * 1e4, "um")
show("Thermal conductivity", conduct, "W/(cm K)")
show("Heat flux from defect recombination", heat_flux, "W/cm^2")
show("Lattice rise from defect recombination", rise_defects, "K")
show("Radius reached by phonons in 1 lifetime", reach, "nm")
show("Local rise after spreading one deposit", rise_local, "K")
show("Lattice temperature for same rate by heat", hot_needed, "K", ".0f")
show("Whole-device heat flux", device_flux, "W/cm^2")
show("Temperature rise across die, whole device", rise_device, "K")
show("Thermal hop factor from that rise", device_factor)
show("Driven rate change, open barrier + tunnelling", open_dr / k_driven)
show("Thermal rate change, same", open_th / k_thermal)
show("Acceleration, anharmonic mode, deposit rounded down", soft_dr / soft_th)
show("Driven rate change, phonon loss x3", fast_dr / k_driven)
show("Acceleration, phonon loss x3", fast_dr / fast_th)
show("Acceleration, 80% of deposit in mode", part[16])
show("Acceleration, 50% of deposit in mode", part[10])
show("Equivalent barrier drop, fixed prefactor", kT * np.log(speedup), "eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Temperature: 400 K
Thermal energy kT: 0.03447 eV
Mode quantum: 0.05 eV
Migration barrier: 1.5 eV
Energy deposited per electron capture: 1 eV
Barrier level M: 30
Deposited quanta p: 20
Boltzmann factor x of one quantum: 0.2344
Phonon loss rate: 1e+12 1/s
Attempt rate at barrier level: 1.21e+13 1/s
Carrier density: 1e+16 cm^-3
Electron capture coefficient: 1e-08 cm^3/s
Hole capture coefficient: 1e-09 cm^3/s
Recombination cycles per defect: 9.09e+06 1/s
Quanta left after 1 lifetime, ladder: 7.551
Quanta left after 1 lifetime, phonon bath: 7.622
Thermal hop rate: 8.3e-07 1/s
Thermal time per hop: 14 days
Branching factor hop/(hop+loss): 0.287
Prompt hop chance from barrier level: 0.289
Prompt hop chance from ground + deposit: 2.19e-07
Hop chance per cycle, thermal average: 1.53e-06
Same, simple formula: 1.48e-06
Thermal climb time from ground to deposit: 0.264 s
Waiting time saved per cycle, average: 1.84 s
Driven hop rate: 13.9 1/s
Driven time per hop: 71.9 ms
Acceleration: 1.68e+07
Apparent activation energy, thermal: 1.484 eV
Apparent activation energy, driven: 0.487 eV
Mean excess energy of mode: 9.09e-06 eV
Mode temperature rise from mean energy: 0.125 K
Hop factor that this rise would give: 1.0136
Population of level 15, driven: 6.2e-07
Population of level 15, thermal: 2.72e-10
Defect density: 1e+14 cm^-3
Band gap (heat per cycle): 3.2 eV
Drift layer thickness: 10 um
Die thickness: 350 um
Thermal conductivity: 2.5 W/(cm K)
Heat flux from defect recombination: 0.466 W/cm^2
Lattice rise from defect recombination: 0.00662 K
Radius reached by phonons in 1 lifetime: 5 nm
Local rise after spreading one deposit: 0.077 K
Lattice temperature for same rate by heat: 654 K
Whole-device heat flux: 300 W/cm^2
Temperature rise across die, whole device: 4.2 K
Thermal hop factor from that rise: 1.56
Driven rate change, open barrier + tunnelling: 0.802
Thermal rate change, same: 0.784
Acceleration, anharmonic mode, deposit rounded down: 9.62e+06
Driven rate change, phonon loss x3: 0.413
Acceleration, phonon loss x3: 5.59e+06
Acceleration, 80% of deposit in mode: 7.64e+04
Acceleration, 50% of deposit in mode: 22.8
Equivalent barrier drop, fixed prefactor: 0.573 eV
ALL CHECKS PASSED
```
